# Choosing Amplitudes and Signs for a Trilinear Coupling from Total Energies: verification in Python

```python
"""Trilinear coefficient gamma = d3E/(dp dR dT) from sign-reversed distortions.

Result under test: G = [E(+p,R,T) - E(-p,R,T)]/(2 p R T) tends to gamma as all
amplitudes shrink together, with an error even in the common scale.
p: shift of all A-site ions along n = [110]; R: in-phase rotation about z
(equatorial O displacement); T: antiphase tilt about n (apical O displacement).
Model: rigid ions, Ewald Coulomb energy plus repulsion B exp(-r/rho), in a
layered perovskite A A' B2 O6 with 20 atoms. Units: nm, eV, elementary charge.
The reference gamma is an analytic third derivative summed directly in space.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc
from scipy.optimize import minimize_scalar

KE = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
RHO = 0.035                                             # nm
A0 = 0.39                                               # nm
REP_A, REP_A2, REP_B = 1500.0, 1000.0, 1080.0           # eV
P0, R0, T0 = 0.010, 0.020, 0.020                        # nm
SCALES = np.array([0.25, 0.5, 0.75, 1.0])
N_AXIS = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
M_AXIS = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)


def images(cell, n):
    k = np.arange(-n, n + 1)
    grid = np.array(np.meshgrid(k, k, k, indexing="ij")).reshape(3, -1).T
    return grid @ cell


class Crystal:
    def __init__(self, a=A0, c=A0, rep_a=REP_A, rep_a2=REP_A2,
                 charge=1.0, eta=6.0, relax=True):
        self.cell = np.array([[a, -a, 0], [a, a, 0], [0, 0, 2 * c]], float)
        self.eta = eta
        half = np.array([a, a, c]) / 2
        z = np.array([0.0, 0.0, 1.0])
        pos, lab, rot, tilt, plane_b, plane_o = [], [], [], [], [], []
        for i, k in itertools.product((0, 1), (0, 1)):
            centre = np.array([i * a, 0, (k + 0.5) * c])
            sites = [("B", (0, 0, 0)), ("Oeq", (1, 0, 0)), ("Oeq", (0, 1, 0)),
                     ("Oap", (0, 0, 1)), ("A" if k else "A2", (1, 1, 1))]
            for name, rel in sites:
                rel = np.array(rel, float)
                oxygen = name in ("Oeq", "Oap")
                pos.append(centre + rel * half)
                lab.append(name)
                rot.append(oxygen * (-1) ** i * np.cross(z, rel))
                tilt.append(oxygen * (-1) ** (i + k) * np.cross(N_AXIS, rel))
                plane_b.append((name == "B") * (-1) ** k * z)
                plane_o.append((name == "Oeq") * (-1) ** k * z)
        self.pos, self.lab = np.array(pos), np.array(lab)
        self.rot, self.tilt = np.array(rot), np.array(tilt)
        formal = {"A": 2, "A2": 2, "B": 4, "Oeq": -2, "Oap": -2}
        self.q = charge * np.array([formal[s] for s in lab], float)
        strength = {"A": rep_a, "A2": rep_a2, "B": REP_B, "Oeq": 0, "Oap": 0}
        b = np.array([strength[s] for s in lab], float)
        is_o = (self.q < 0).astype(float)
        self.rep = np.outer(b, is_o) + np.outer(is_o, b)
        self.qq = KE * np.outer(self.q, self.q)
        self.shifts = images(self.cell, 2)
        self.vol = abs(np.linalg.det(self.cell))
        kmax = 12 * eta
        lengths = np.linalg.norm(self.cell, axis=1)
        top = np.ceil(kmax * lengths / (2 * np.pi)).astype(int)
        grid = np.array(np.meshgrid(*[np.arange(-m, m + 1) for m in top],
                                    indexing="ij")).reshape(3, -1).T
        grid = grid[len(grid) // 2 + 1:]          # one of each pair k, -k
        kv = grid @ (2 * np.pi * np.linalg.inv(self.cell).T)
        k2 = (kv ** 2).sum(1)
        keep = k2 < kmax ** 2
        self.kv, k2 = kv[keep], k2[keep]
        self.kw = 4 * np.pi * KE / self.vol * np.exp(-k2 / (4 * eta ** 2)) / k2
        self.offsets = np.zeros(2)
        if relax:
            planes = [np.array(plane_b), np.array(plane_o)]
            for _ in range(5):
                g = np.array([slope(self, v) for v in planes])
                h12 = curvature(self, planes[0], planes[1])
                hess = np.array([[curvature(self, planes[0], planes[0]), h12],
                                 [h12, curvature(self, planes[1], planes[1])]])
                step = -np.linalg.solve(hess, g)
                self.offsets += step
                self.pos = self.pos + step[0] * planes[0] + step[1] * planes[1]
            assert max(abs(slope(self, v)) for v in planes) < 1e-4

    def pattern(self, names, axis=N_AXIS):
        return np.isin(self.lab, names)[:, None] * axis

    def energy(self, disp=0.0):
        x = self.pos + disp
        d = (x[:, None] - x[None])[:, :, None, :] + self.shifts
        r = np.sqrt((d ** 2).sum(-1))
        r[r < 1e-9] = 1e3                         # an ion with itself
        real = (self.qq * (erfc(self.eta * r) / r).sum(-1)).sum() / 2
        repulsion = (self.rep * np.exp(-r / RHO).sum(-1)).sum() / 2
        s = np.exp(1j * (self.kv @ x.T)) @ self.q
        recip = (self.kw * abs(s) ** 2).sum()
        own = KE * self.eta / np.sqrt(np.pi) * (self.q ** 2).sum()
        return real + repulsion + recip - own


def slope(cr, u, h=1e-4):
    return (cr.energy(h * u) - cr.energy(-h * u)) / (2 * h)


def curvature(cr, u, v, h=1e-4):
    e = cr.energy
    return (e(h * (u + v)) - e(h * (u - v)) - e(h * (v - u))
            + e(-h * (u + v))) / (4 * h * h)


def weights(x):
    """Weights of the polynomial through the points x, evaluated at x = 0."""
    return np.array([np.prod([xj / (xj - xi) for j, xj in enumerate(x)
                              if j != i]) for i, xi in enumerate(x)])


def odd_slope(cr, pol, lam, kappa=0.0, offset=0.0):
    p, r, t = lam * P0, lam * R0, lam * T0
    fixed = r * cr.rot + t * cr.tilt + (kappa * r * t + offset) * pol
    return (cr.energy(fixed + p * pol)
            - cr.energy(fixed - p * pol)) / (2 * p * r * t)


def signed_energies(cr, pol, lam, offset=0.0):
    out = {}
    for s in itertools.product((1, -1), repeat=3):
        disp = lam * (s[0] * P0 * pol + s[1] * R0 * cr.rot
                      + s[2] * T0 * cr.tilt) + offset * pol
        out[s] = cr.energy(disp)
    return out


def eight_slope(cr, pol, lam, offset=0.0):
    e = signed_energies(cr, pol, lam, offset)
    return sum(np.prod(s) * v for s, v in e.items()) / (
        8 * lam ** 3 * P0 * R0 * T0)


def coefficient(cr, pol, **kw):
    values = [odd_slope(cr, pol, lam, **kw) for lam in SCALES]
    return weights(SCALES ** 2) @ np.array(values)


def direct_third(cr, u, v, w):
    """Third derivative of bare pair potentials, boxes extrapolated to infinity."""
    sizes, sums = np.array([4, 6, 8]), []
    for n in sizes:
        shifts, total = images(cr.cell, n), 0.0
        for i in range(len(cr.pos)):
            o = np.arange(len(cr.pos)) != i
            d = (cr.pos[i] - cr.pos[o])[:, None, :] + shifts
            r = np.sqrt((d ** 2).sum(-1))
            du, dv, dw = u[i] - u[o], v[i] - v[o], w[i] - w[o]
            pu, pv, pw = [np.einsum("jmx,jx->jm", d, y) for y in (du, dv, dw)]
            uv, uw, vw = [(y * z).sum(1)[:, None] for y, z in
                          ((du, dv), (du, dw), (dv, dw))]
            qq = cr.qq[i, o][:, None]
            ex = cr.rep[i, o][:, None] * np.exp(-r / RHO)
            f2 = 3 * qq / r ** 5 + ex * (1 / (RHO * r) ** 2 * 1.0
                                         + 1 / (RHO * r ** 3))
            f3 = -15 * qq / r ** 7 - ex * (1 / (RHO * r) ** 3
                                           + 3 / (RHO ** 2 * r ** 4)
                                           + 3 / (RHO * r ** 5))
            total += 0.5 * (f3 * pu * pv * pw
                            + f2 * (uv * pw + uw * pv + vw * pu)).sum()
        sums.append(total)
    return weights((sizes + 0.5) ** -2.0) @ np.array(sums)


cr = Crystal()
pol = cr.pattern(["A", "A2"])
slopes = np.array([odd_slope(cr, pol, lam) for lam in SCALES])
gamma = weights(SCALES ** 2) @ slopes
reference = direct_third(cr, pol, cr.rot, cr.tilt)
assert abs(gamma - reference) < 1e-4 * abs(reference)
one_layer = cr.pattern(["A"])
gamma_layer = coefficient(cr, one_layer)
reference_layer = direct_third(cr, one_layer, cr.rot, cr.tilt)
assert abs(gamma_layer - reference_layer) < 1e-4 * abs(reference_layer)

# Symmetry: eight signed energies form two groups; forbidden couplings vanish.
e8 = signed_energies(cr, pol, 1.0)
plus = [v for s, v in e8.items() if np.prod(s) > 0]
minus = [v for s, v in e8.items() if np.prod(s) < 0]
assert np.ptp(plus) < 1e-9 and np.ptp(minus) < 1e-9
assert abs(plus[0] - minus[0]) > 1e-6
forbidden = coefficient(cr, cr.pattern(["A", "A2"], M_AXIS))
same = Crystal(rep_a2=REP_A, relax=False)
gamma_same = coefficient(same, pol)
assert abs(forbidden) < 1e-5 * abs(gamma)
assert abs(gamma_same) < 1e-5 * abs(gamma)

# The leading error of the plain slope is quadratic in the common scale.
g1, g2, g3 = [odd_slope(cr, pol, lam) for lam in (0.05, 0.1, 0.2)]
ratio = (g3 - g2) / (g2 - g1)
assert abs(ratio - 4) < 0.2

# Random energy errors: formula against simulated errors.
sigma = 1e-6
w = weights(SCALES ** 2)
volume_prt = SCALES ** 3 * P0 * R0 * T0
sigma_gamma = np.sqrt(((w * sigma / volume_prt) ** 2 / 2).sum())
noise = np.random.default_rng(1).normal(0, sigma, (20000, 4, 2))
simulated = ((noise[:, :, 0] - noise[:, :, 1]) / (2 * volume_prt)) @ w
assert abs(simulated.std() / sigma_gamma - 1) < 0.03
sigma_tiny = sigma / (np.sqrt(2) * 0.05 ** 3 * P0 * R0 * T0)

# Imperfect parent: residual polar offset.
stiff = curvature(cr, pol, pol)
delta, lam_off = 1e-4, 0.1
error_two = odd_slope(cr, pol, lam_off, offset=delta) - g2
predicted_two = stiff * delta / (lam_off ** 2 * R0 * T0)
assert abs(error_two / predicted_two - 1) < 0.03
gamma_eight = w @ np.array([eight_slope(cr, pol, s, delta) for s in SCALES])
assert abs(gamma_eight - gamma) < 1e-3 * abs(gamma)

# A curved path, with a hidden polar shift kappa*R*T, changes the coefficient.
kappa = 5.0
gamma_curved = coefficient(cr, pol, kappa=kappa)
assert abs(gamma_curved - gamma - kappa * stiff) < 1e-3 * abs(kappa * stiff)

# Other sublattices: translation sum rule, and the change of gamma when one
# sublattice relaxes alone, as a rigid unit along n.
others = {}
for name in ("B", "Oap", "Oeq"):
    u = cr.pattern([name])
    others[name] = (coefficient(cr, u), curvature(cr, pol, u),
                    curvature(cr, u, u))
couplings = np.array([gamma] + [v[0] for v in others.values()])
assert abs(couplings.sum()) < 1e-3 * abs(couplings).max()
shift = {s: -v[1] * v[0] / v[2] for s, v in others.items()}
u_b, lam_r = cr.pattern(["B"]), 0.1


def relaxed_energy(sign):
    base = lam_r * (sign * P0 * pol + R0 * cr.rot + T0 * cr.tilt)
    return minimize_scalar(lambda y: cr.energy(base + y * u_b),
                           bounds=(-0.005, 0.005), method="bounded",
                           options={"xatol": 1e-8}).fun


assert others["B"][2] > 0
gamma_relaxed = (relaxed_energy(1) - relaxed_energy(-1)) / (
    2 * lam_r ** 3 * P0 * R0 * T0)
size = max(abs(gamma), abs(shift["B"]))
assert abs(gamma_relaxed - gamma - shift["B"]) < 0.03 * size


# Polar shift p induced by frozen rotation and tilt, all else clamped.
def induced(lam):
    base = lam * (R0 * cr.rot + T0 * cr.tilt)
    return minimize_scalar(lambda y: cr.energy(base + y * pol),
                           bounds=(-0.02, 0.02), method="bounded",
                           options={"xatol": 1e-9}).x


assert stiff > 0
leading = -gamma * R0 * T0 / stiff
assert abs(induced(0.2) / (0.04 * leading) - 1) < 0.05
full_shift = induced(1.0)

dipole = cr.q @ (pol @ N_AXIS)
assert np.abs(cr.q @ cr.rot).max() < 1e-12
assert np.abs(cr.q @ cr.tilt).max() < 1e-12
to_uc = dipole / cr.vol * const.e * 1e18 * 100          # uC/cm2 per nm
field = -gamma * R0 * T0 / dipole * 10                  # MV/cm

gamma_eta = coefficient(Crystal(eta=7.0), pol)
assert abs(gamma_eta - gamma) < 1e-5 * abs(gamma)
gamma_strain = coefficient(Crystal(a=1.01 * A0), pol)
gamma_charge = coefficient(Crystal(charge=0.9), pol)
s = 1e-3
big = Crystal(a=A0 * (1 + s), c=A0 * (1 + s), relax=False)
small = Crystal(a=A0 * (1 - s), c=A0 * (1 - s), relax=False)
pressure = -(big.energy() - small.energy()) / (big.vol - small.vol)
pressure *= const.e * 1e27 / 1e9

print(f"pseudocubic cell edge            {A0:.3f} nm")
print(f"volume of 20-atom cell           {cr.vol:.5f} nm^3")
print(f"repulsion A-O, A'-O, B-O         {REP_A:.0f}, {REP_A2:.0f}, {REP_B:.0f} eV")
print(f"repulsion length                 {RHO:.3f} nm")
print(f"pressure of ideal clamped cell   {pressure:.2f} GPa")
print(f"B plane shift toward A' layer    {1e3*cr.offsets[0]:.3f} pm")
print(f"O plane shift toward A' layer    {1e3*cr.offsets[1]:.3f} pm")
print(f"full amplitudes p, R, T          {1e3*P0:.0f}, {1e3*R0:.0f}, {1e3*T0:.0f} pm")
print(f"parent energy                    {cr.energy():.6f} eV/cell")
print(f"E(+p,R,T) - parent               {e8[1,1,1]-cr.energy():.6f} eV/cell")
print(f"E(-p,R,T) - parent               {e8[-1,1,1]-cr.energy():.6f} eV/cell")
print(f"spread inside sign groups        {max(np.ptp(plus), np.ptp(minus)):.1e} eV")
for lam, g, wi in zip(SCALES, slopes, w):
    print(f"scale {lam:.2f}: slope G, weight      {g:.3f} eV/nm^3, {wi:.6f}")
print(f"gamma, extrapolated              {gamma:.3f} eV/nm^3")
print(f"gamma, direct third derivative   {reference:.3f} eV/nm^3")
print(f"gamma, only A layer moved        {gamma_layer:.3f} eV/nm^3")
print(f"same, direct third derivative    {reference_layer:.3f} eV/nm^3")
print(f"gamma, identical A layers        {gamma_same:.1e} eV/nm^3")
print(f"gamma, forbidden direction       {forbidden:.1e} eV/nm^3")
print(f"error ratio on doubling scale    {ratio:.4f}")
print(f"shift, Ewald eta 6 to 7 nm^-1    {gamma_eta-gamma:.1e} eV/nm^3")
print(f"assumed error per energy         {sigma*1e6:.1f} ueV")
print(f"error of gamma, four scales      {sigma_gamma:.2f} eV/nm^3")
print(f"same, simulated                  {simulated.std():.2f} eV/nm^3")
print(f"error of G at scale 0.05 alone   {sigma_tiny:.1f} eV/nm^3")
print(f"polar stiffness k                {stiff:.2f} eV/nm^2")
print(f"parent offset tested             {1e3*delta:.2f} pm")
print(f"two-energy error at scale 0.10   {error_two:.1f} eV/nm^3")
print(f"predicted k*offset/(R T)         {predicted_two:.1f} eV/nm^3")
print(f"gamma, eight energies, offset    {gamma_eight:.3f} eV/nm^3")
print(f"gamma, curved path kappa=5/nm    {gamma_curved:.2f} eV/nm^3")
print(f"predicted gamma + kappa*k        {gamma+kappa*stiff:.2f} eV/nm^3")
for name, v in others.items():
    print(f"{name:3s}: coupling g_q               {v[0]:.2f} eV/nm^3")
    print(f"{name:3s}: k_pq, k_qq                 {v[1]:.1f}, {v[2]:.1f} eV/nm^2")
    print(f"{name:3s}: gamma shift if relaxed rigidly {shift[name]:.2f} eV/nm^3")
print(f"gamma, B relaxed, from energies  {gamma_relaxed:.2f} eV/nm^3")
print(f"dipole per polar shift Z         {dipole:.1f} e")
print(f"polarization at full p           {to_uc*P0:.3f} uC/cm^2")
print(f"gamma/Z                          {gamma/dipole*1e27:.4e} V/m^3")
print(f"conjugate field at full R, T     {field:.3f} MV/cm")
print(f"induced shift, leading order     {1e3*leading:.4f} pm")
print(f"induced shift, minimized         {1e3*full_shift:.4f} pm")
print(f"induced polarization, only p free {to_uc*full_shift:.4f} uC/cm^2")
print(f"gamma at +1% biaxial strain      {gamma_strain:.2f} eV/nm^3")
print(f"gamma with charges cut by 10%    {gamma_charge:.2f} eV/nm^3")
print(f"gamma p R T at full amplitude    {1e3*gamma*P0*R0*T0:.3f} meV/cell")
print(f"thermal energy at 300 K          {1e3*const.k*300/const.e:.2f} meV")
print("PASS")
```

Output:

```
pseudocubic cell edge            0.390 nm
volume of 20-atom cell           0.23728 nm^3
repulsion A-O, A'-O, B-O         1500, 1000, 1080 eV
repulsion length                 0.035 nm
pressure of ideal clamped cell   0.99 GPa
B plane shift toward A' layer    4.651 pm
O plane shift toward A' layer    5.695 pm
full amplitudes p, R, T          10, 20, 20 pm
parent energy                    -609.485518 eV/cell
E(+p,R,T) - parent               0.743519 eV/cell
E(-p,R,T) - parent               0.817328 eV/cell
spread inside sign groups        3.4e-11 eV
scale 0.25: slope G, weight      -9161.436 eV/nm^3, 1.600000
scale 0.50: slope G, weight      -9174.408 eV/nm^3, -0.800000
scale 0.75: slope G, weight      -9196.003 eV/nm^3, 0.228571
scale 1.00: slope G, weight      -9226.174 eV/nm^3, -0.028571
gamma, extrapolated              -9157.110 eV/nm^3
gamma, direct third derivative   -9157.110 eV/nm^3
gamma, only A layer moved        -12613.957 eV/nm^3
same, direct third derivative    -12613.957 eV/nm^3
gamma, identical A layers        -1.0e-04 eV/nm^3
gamma, forbidden direction       -4.1e-10 eV/nm^3
error ratio on doubling scale    4.0075
shift, Ewald eta 6 to 7 nm^-1    8.1e-10 eV/nm^3
assumed error per energy         1.0 ueV
error of gamma, four scales      18.14 eV/nm^3
same, simulated                  18.23 eV/nm^3
error of G at scale 0.05 alone   1414.2 eV/nm^3
polar stiffness k                2973.86 eV/nm^2
parent offset tested             0.10 pm
two-energy error at scale 0.10   74395.1 eV/nm^3
predicted k*offset/(R T)         74346.4 eV/nm^3
gamma, eight energies, offset    -9157.100 eV/nm^3
gamma, curved path kappa=5/nm    5712.15 eV/nm^3
predicted gamma + kappa*k        5712.18 eV/nm^3
B  : coupling g_q               421.45 eV/nm^3
B  : k_pq, k_qq                 -3258.0, 10773.0 eV/nm^2
B  : gamma shift if relaxed rigidly 127.46 eV/nm^3
Oap: coupling g_q               -1417.58 eV/nm^3
Oap: k_pq, k_qq                 607.8, 4605.7 eV/nm^2
Oap: gamma shift if relaxed rigidly 187.07 eV/nm^3
Oeq: coupling g_q               10153.24 eV/nm^3
Oeq: k_pq, k_qq                 -323.7, 5785.0 eV/nm^2
Oeq: gamma shift if relaxed rigidly 568.13 eV/nm^3
gamma, B relaxed, from energies  -9030.32 eV/nm^3
dipole per polar shift Z         8.0 e
polarization at full p           5.402 uC/cm^2
gamma/Z                          -1.1446e+30 V/m^3
conjugate field at full R, T     4.579 MV/cm
induced shift, leading order     1.2317 pm
induced shift, minimized         1.1793 pm
induced polarization, only p free 0.6370 uC/cm^2
gamma at +1% biaxial strain      -9054.86 eV/nm^3
gamma with charges cut by 10%    -9061.40 eV/nm^3
gamma p R T at full amplitude    -36.628 meV/cell
thermal energy at 300 K          25.85 meV
PASS
```
